# Removing the Lorentz field from the Born charge of MgO: test program

```python
"""
Result under test: in a cubic crystal of two polarizable point ions,
    Z_S = 3 Z_B / (eps_inf + 2)
Z_B     : Born charge, polarization per displacement at zero macroscopic field
Z_S     : Szigeti charge, the same with the Lorentz local field removed
eps_inf : electronic (clamped-ion) relative permittivity
The formula is compared with a self-consistent lattice of charged, polarizable
points whose fields come from Ewald sums.
Lattice units: length in angstrom, charge in e, field in e/angstrom^2
(Gaussian form), polarizability in angstrom^3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

INDEX = np.array([(i, j, k) for i in range(-5, 6)
                  for j in range(-5, 6) for k in range(-5, 6)], float)
Z_AXIS = np.array([0.0, 0.0, 1.0])


def ewald(cell, offset, splitting=1.0):
    """Field of a lattice of unit charges and field tensor of a lattice of
    unit dipoles at the given offset; an ion does not act on itself.
    The zero wave vector is left out: zero macroscopic field."""
    volume = abs(np.linalg.det(cell))
    eta = splitting * np.sqrt(np.pi) / volume ** (1 / 3)
    d = offset - INDEX @ cell
    r = np.linalg.norm(d, axis=1)
    d, r = d[r > 1e-9], r[r > 1e-9]
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r) ** 2)
    b = erfc(eta * r) / r**3 + gauss / r**2
    c = 3 * erfc(eta * r) / r**5 + gauss * (3 / r**4 + 2 * eta**2 / r**2)
    g = INDEX @ (2 * np.pi * np.linalg.inv(cell).T)
    g2 = np.sum(g**2, axis=1)
    g, g2 = g[g2 > 1e-9], g2[g2 > 1e-9]
    weight = 4 * np.pi / volume * np.exp(-g2 / (4 * eta**2)) / g2
    phase = g @ offset
    field = b @ d + (weight * np.sin(phase)) @ g
    tensor = (d.T * c) @ d - np.eye(3) * b.sum()
    tensor -= (g.T * (weight * np.cos(phase))) @ g
    if np.linalg.norm(offset) < 1e-9:
        tensor += np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    return field, tensor


def rocksalt(a, ratio=1.0):
    """Primitive cell and anion position; ratio = c/a at fixed volume."""
    strain = np.diag([ratio ** (-1 / 3), ratio ** (-1 / 3), ratio ** (2 / 3)])
    cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    return cell @ strain, np.array([0, 0, a / 2]) @ strain


def respond(crystal, charge, alphas, u, e_field):
    """Cation moved by u along z in macroscopic field e_field along z.
    Returns cell dipole and local field at the cation (z components)."""
    cell, anion = crystal
    _, t_self = ewald(cell, np.zeros(3))
    unit_field, t_cross = ewald(cell, u * Z_AXIS - anion)
    drive = e_field * Z_AXIS - charge * unit_field  # same at both ions
    matrix = np.block([[np.eye(3) / alphas[0] - t_self, -t_cross],
                       [-t_cross, np.eye(3) / alphas[1] - t_self]])
    p = np.linalg.solve(matrix, np.concatenate([drive, drive]))
    return charge * u + p[2] + p[5], p[2] / alphas[0]


def lattice_constants(crystal, charge, alphas, step=1e-4):
    """Permittivity and Born charge of the lattice, from their definitions."""
    volume = abs(np.linalg.det(crystal[0]))
    up = respond(crystal, charge, alphas, step, 0.0)[0]
    down = respond(crystal, charge, alphas, -step, 0.0)[0]
    induced = respond(crystal, charge, alphas, 0.0, 1.0)[0]
    return 1 + 4 * np.pi * induced / volume, (up - down) / (2 * step)


def close(x, y, tol=1e-6):
    return abs(x - y) <= tol * abs(y)


# Inputs: two given values, then rough typical values for MgO
born, eps_inf = 1.96, 3.0
a_nm, wavenumber, temperature = 0.421, 400.0, 300.0
mass_mg, mass_o = 24.305, 15.999
u_pm = 1.0

a = 10 * a_nm
volume = a**3 / 4
enhancement = (eps_inf + 2) / 3
szigeti = born / enhancement
alpha_sum = 3 * volume / (4 * np.pi) * (eps_inf - 1) / (eps_inf + 2)
alphas = (0.1, alpha_sum - 0.1)
crystal = rocksalt(a)

# Lorentz field at both kinds of site, and independence of the Ewald splitting
lorentz = []
for offset in (np.zeros(3), crystal[1]):
    tensor = ewald(crystal[0], offset)[1]
    assert np.allclose(tensor, ewald(crystal[0], offset, 1.3)[1], atol=1e-10)
    assert np.allclose(tensor, np.eye(3) * 4 * np.pi / (3 * volume), atol=1e-9)
    lorentz.append(tensor[2, 2] * volume / (4 * np.pi))

# Permittivity and Born charge for several divisions of the polarizability
for share in (0.06, 0.5, 0.8):
    pair = (share * alpha_sum, (1 - share) * alpha_sum)
    eps_test, born_test = lattice_constants(crystal, szigeti, pair)
    assert close(eps_test, eps_inf) and close(born_test, born)
eps_lattice, born_lattice = lattice_constants(crystal, szigeti, alphas)
assert close(eps_lattice, eps_inf) and close(born_lattice, born)

# A second crystal with unrelated parameters: recover the charge put in
eps_other, born_other = lattice_constants(rocksalt(5.0), 1.5, (0.4, 2.1))
assert close(3 * born_other / (eps_other + 2), 1.5)

# Force on the clamped cation per unit macroscopic field is the Born charge
local_per_field = respond(crystal, szigeti, alphas, 0.0, 1.0)[1]
assert close(local_per_field, enhancement)
assert close(szigeti * local_per_field, born)

# Charge at zero displacement field: find the field that makes D vanish
step = 1e-4
e_zero_d = brentq(lambda e: e + 4 * np.pi / volume
                  * respond(crystal, szigeti, alphas, step, e)[0],
                  -1e-3, 1e-3, xtol=1e-16, rtol=1e-12)
callen_lattice = respond(crystal, szigeti, alphas, step, e_zero_d)[0] / step
callen = born / eps_inf
assert close(callen_lattice, callen)

# General local-field factor, by fixed-point iteration of the polarization


def iterate(source, strength, e_field, factor):
    p = 0.0
    for _ in range(400):
        p = source + strength * (e_field + factor * p)
    return p


for factor in (0.1, 0.2, 1 / 3):
    chi = iterate(0.0, 1.3, 1.0, factor)
    assert close(iterate(1.0, 1.3, 0.0, factor), 1 + factor * chi)
charge_half = born / (1 + (eps_inf - 1) / 6)
charge_none = born / (1 + 0.0 * (eps_inf - 1))

# Polarization and local field for the chosen displacement, in SI
e, eps0 = const.e, const.epsilon_0
volume_si = volume * 1e-30
to_uc_cm2 = 100.0  # C/m^2 to uC/cm^2
p_total = born * e * u_pm * 1e-12 / volume_si
p_bare = szigeti * e * u_pm * 1e-12 / volume_si
local_mv_cm = p_total / (3 * eps0) / 1e8
dipole_u, local_u = respond(crystal, szigeti, alphas, u_pm / 100, 0.0)
field_unit = e / (4 * np.pi * eps0 * 1e-20)
# tolerance 1e-3: the lattice is slightly nonlinear at this displacement
assert close(dipole_u * e * 1e-10 / volume_si, p_total, 1e-3)
assert close(local_u * field_unit / 1e8, local_mv_cm, 1e-3)

# Static permittivity: formula against a joint solution for ions and dipoles
mu = mass_mg * mass_o / (mass_mg + mass_o) * const.atomic_mass
omega = 2 * np.pi * const.c * 100 * wavenumber
ionic = (born * e) ** 2 / (eps0 * volume_si * mu * omega**2)
ionic_wrong = (szigeti * e) ** 2 / (eps0 * volume_si * mu * omega**2)
stiffness = mu * omega**2 / (e**2 / (4 * np.pi * eps0 * 1e-30))
t_s = ewald(crystal[0], np.zeros(3))[1][2, 2]
t_c = ewald(crystal[0], -crystal[1])[1][2, 2]
slope = -szigeti * (ewald(crystal[0], step * Z_AXIS - crystal[1])[0][2]
                    - ewald(crystal[0], -step * Z_AXIS - crystal[1])[0][2]
                    ) / (2 * step)
local_per_u = respond(crystal, szigeti, alphas, step, 0.0)[1] / step
spring = stiffness + szigeti * local_per_u  # short-range part alone
system = np.array([[spring / szigeti - slope, -t_s, -t_c],
                   [-slope, 1 / alphas[0] - t_s, -t_c],
                   [-slope, -t_c, 1 / alphas[1] - t_s]])
u_s, p_1, p_2 = np.linalg.solve(system, np.ones(3))
eps_static_lattice = 1 + 4 * np.pi * (szigeti * u_s + p_1 + p_2) / volume
# tolerance 1e-5: finite-difference slopes enter a softened spring
assert close(eps_static_lattice, eps_inf + ionic, 1e-5)

# Neglected effects: permittivity error, film strain, finite displacement
charge_low = 3 * born / (eps_inf + 0.1 + 2)
charge_high = 3 * born / (eps_inf - 0.1 + 2)
ratio = 1.02
eps_film, born_film = lattice_constants(rocksalt(a, ratio), szigeti, alphas)
charge_film = 3 * born_film / (eps_film + 2)
assert abs(charge_film / szigeti - 1) > 1e-3  # cubic symmetry is needed

x = const.hbar * omega / (const.k * temperature)
levels = np.arange(400)
boltzmann = np.exp(-x * levels)
mean_level = np.sum(levels * boltzmann) / boltzmann.sum()
u2 = const.hbar / (mu * omega) * (mean_level + 0.5)
assert close(u2, const.hbar / (2 * mu * omega) / np.tanh(x / 2))
rms_pm = np.sqrt(u2) * 1e12


def nonlinearity(displacement_pm):
    s = displacement_pm / 100
    return respond(crystal, szigeti, alphas, s, 0.0)[0] / (s * born) - 1


# Shift along a cube axis with the chosen polarizabilities: the sign reverses
# along [110] and [111], and the size depends on how the polarizability is split.
# leading correction must be quadratic; 10 % allows for the next order
assert close(nonlinearity(rms_pm) / nonlinearity(rms_pm / 2), 4.0, 0.1)

print(f"Born charge, given: {born:.2f} e")
print(f"Electronic permittivity, given: {eps_inf:.1f}")
print(f"Lorentz enhancement (eps_inf+2)/3: {enhancement:.4f}")
print(f"Szigeti charge: {szigeti:.3f} e")
print(f"Electronic part of Born charge: {born - szigeti:.3f} e")
print(f"Electronic share of Born charge: {100 * (1 - szigeti / born):.1f} %")
print(f"Callen charge (D = 0): {callen:.3f} e")
print(f"Lattice constant, rough: {a_nm:.3f} nm")
print(f"Volume per formula unit: {volume / 1000:.5f} nm^3")
print(f"Sum of polarizability volumes: {alpha_sum / 1000:.6f} nm^3")
print(f"Mg polarizability volume, chosen: {alphas[0] / 1000:.6f} nm^3")
print(f"Lorentz factor from lattice sum, same ion: {lorentz[0]:.6f}")
print(f"Lorentz factor from lattice sum, other ion: {lorentz[1]:.6f}")
print(f"Permittivity from lattice model: {eps_lattice:.5f}")
print(f"Born charge from lattice model: {born_lattice:.5f} e")
print(f"Second crystal, permittivity: {eps_other:.4f}")
print(f"Second crystal, Born charge: {born_other:.4f} e")
print("Second crystal, recovered charge (1.5 put in): "
      f"{3 * born_other / (eps_other + 2):.5f} e")
print(f"Relative displacement: {u_pm:.1f} pm")
print(f"Total polarization: {p_total * to_uc_cm2:.3f} uC/cm2")
print(f"Bare ionic part: {p_bare * to_uc_cm2:.3f} uC/cm2")
print(f"Electronic part: {(p_total - p_bare) * to_uc_cm2:.3f} uC/cm2")
print(f"Local field at E = 0: {local_mv_cm:.2f} MV/cm")
print(f"Transverse optical wavenumber, rough: {wavenumber:.0f} cm^-1")
print(f"Reduced mass: {mu / const.atomic_mass:.3f} u")
print(f"Ionic permittivity with Born charge: {ionic:.2f}")
print(f"Static permittivity with Born charge: {eps_inf + ionic:.2f}")
print(f"Static permittivity, lattice model: {eps_static_lattice:.2f}")
print(f"Ionic permittivity with Szigeti charge (wrong): {ionic_wrong:.2f}")
print(f"Static permittivity with Szigeti charge (wrong): "
      f"{eps_inf + ionic_wrong:.2f}")
print(f"Ratio wrong/right ionic part: {ionic_wrong / ionic:.3f}")
print(f"Extracted charge for L = 1/6: {charge_half:.3f} e")
print(f"Extracted charge for L = 0: {charge_none:.3f} e")
print(f"Szigeti charge if eps_inf is 0.1 higher: {charge_low:.3f} e")
print(f"Szigeti charge if eps_inf is 0.1 lower: {charge_high:.3f} e")
print(f"Strained film, c/a: {ratio:.2f}")
print(f"Strained film, permittivity along c: {eps_film:.4f}")
print(f"Strained film, Born charge along c: {born_film:.4f} e")
print(f"Strained film, charge along c from cubic formula: {charge_film:.4f} e")
print("Strained film, error of cubic formula along c: "
      f"{100 * (charge_film / szigeti - 1):.2f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Rms relative displacement, one oscillator: {rms_pm:.2f} pm")
print(f"Nonlinearity of P/u along cube axis at {u_pm:.1f} pm: "
      f"{100 * nonlinearity(u_pm):.4f} %")
print(f"Nonlinearity of P/u along cube axis at rms displacement: "
      f"{100 * nonlinearity(rms_pm):.2f} %")
print("PASS")
```

Running it gives:

```
Born charge, given: 1.96 e
Electronic permittivity, given: 3.0
Lorentz enhancement (eps_inf+2)/3: 1.6667
Szigeti charge: 1.176 e
Electronic part of Born charge: 0.784 e
Electronic share of Born charge: 40.0 %
Callen charge (D = 0): 0.653 e
Lattice constant, rough: 0.421 nm
Volume per formula unit: 0.01865 nm^3
Sum of polarizability volumes: 0.001781 nm^3
Mg polarizability volume, chosen: 0.000100 nm^3
Lorentz factor from lattice sum, same ion: 0.333333
Lorentz factor from lattice sum, other ion: 0.333333
Permittivity from lattice model: 3.00000
Born charge from lattice model: 1.96000 e
Second crystal, permittivity: 2.5120
Second crystal, Born charge: 2.2560 e
Second crystal, recovered charge (1.5 put in): 1.50000 e
Relative displacement: 1.0 pm
Total polarization: 1.683 uC/cm2
Bare ionic part: 1.010 uC/cm2
Electronic part: 0.673 uC/cm2
Local field at E = 0: 6.34 MV/cm
Transverse optical wavenumber, rough: 400 cm^-1
Reduced mass: 9.648 u
Ionic permittivity with Born charge: 6.56
Static permittivity with Born charge: 9.56
Static permittivity, lattice model: 9.56
Ionic permittivity with Szigeti charge (wrong): 2.36
Static permittivity with Szigeti charge (wrong): 5.36
Ratio wrong/right ionic part: 0.360
Extracted charge for L = 1/6: 1.470 e
Extracted charge for L = 0: 1.960 e
Szigeti charge if eps_inf is 0.1 higher: 1.153 e
Szigeti charge if eps_inf is 0.1 lower: 1.200 e
Strained film, c/a: 1.02
Strained film, permittivity along c: 2.9791
Strained film, Born charge along c: 1.8626 e
Strained film, charge along c from cubic formula: 1.1222 e
Strained film, error of cubic formula along c: -4.57 %
Temperature: 300 K
Rms relative displacement, one oscillator: 7.66 pm
Nonlinearity of P/u along cube axis at 1.0 pm: 0.0070 %
Nonlinearity of P/u along cube axis at rms displacement: 0.41 %
PASS
```
